# Why relaxing a film by 0.5 percent takes centimetres of dislocation glide: verification in Python

```python
"""
Result under test: mean glide per threading dislocation for biaxial relaxation,
    L = 2 * delta / (rho * b_eff)
rho    areal density of threads taking part (initial density)
b_eff  in-plane edge component of the Burgers vector, normal to the misfit line
delta  misfit strain relieved along each of two orthogonal in-plane directions
L      mean horizontal travel per thread = misfit length left by each thread
Regime of the example: SiGe buffer layers on Si(001), rough round parameters.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq

rng = np.random.default_rng(12345)
NM_PER_CM = 1.0e7

# Inputs
rho = 1.0e5               # threads per cm^2
b_eff_nm = 0.192          # nm
delta = 0.005             # relieved strain in each direction
b_eff_cm = b_eff_nm / NM_PER_CM

# Derived quantities
spacing_nm = b_eff_nm / delta
line_density = 2.0 * delta / b_eff_cm        # cm of line per cm^2
glide_cm = line_density / rho
assert abs(glide_cm - 5.2) < 0.05            # value claimed in the topic

# Burgers vector geometry of a 60-degree dislocation in silicon
a_nm = constants.physical_constants["lattice parameter of silicon"][0] * 1e9
burgers = 0.5 * a_nm * np.array([1.0, 0.0, 1.0])
line = np.array([1.0, 1.0, 0.0]) / np.sqrt(2.0)
in_plane_normal = np.array([1.0, -1.0, 0.0]) / np.sqrt(2.0)
edge_nm = abs(burgers @ in_plane_normal)
screw_nm = abs(burgers @ line)
vertical_nm = abs(burgers[2])
angle_deg = np.degrees(np.arccos(screw_nm / np.linalg.norm(burgers)))
plane_normal = np.cross(burgers, line)
assert np.allclose(np.abs(plane_normal), abs(plane_normal[0]))  # {111} type
assert abs(angle_deg - 60.0) < 1e-9
assert abs(edge_nm - b_eff_nm) < 5e-4        # agreement to the quoted digits


def row_strain(height, poisson=0.28, half_count=200000):
    """In-plane strain from an explicit row of edge dislocations.

    Lengths in nm, shear modulus set to one, plane strain, isotropic medium.
    """
    x = (np.arange(-half_count, half_count + 1) + 0.3) * spacing_nm
    r2 = x**2 + height**2
    strength = b_eff_nm / (2.0 * np.pi * (1.0 - poisson))
    s_xx = -strength * np.sum(height * (3.0 * x**2 + height**2) / r2**2)
    s_yy = strength * np.sum(height * (x**2 - height**2) / r2**2)
    return ((1.0 - poisson) * s_xx - poisson * s_yy) / 2.0


# The elastic strain jump across the row must equal the relieved strain.
# The finite row leaves a relative error of order 1e-5.
jump = row_strain(-3.0 * spacing_nm) - row_strain(3.0 * spacing_nm)
assert abs(jump / delta - 1.0) < 1e-4


def counted_relief(fraction_crossing):
    """Relief along a 1 cm test line, from counted misfit-line crossings.

    Threads start at random; only those gliding normal to the test line can
    cross it. Travel is spread uniformly from zero to twice its mean.
    """
    test_length = 1.0
    half_height = 2.2 * glide_cm
    number = int(rho * test_length * 2.0 * half_height)
    start = rng.uniform(-half_height, half_height, number)
    travel = rng.uniform(0.0, 2.0 * glide_cm, number)
    sense = rng.choice([-1.0, 1.0], number)
    normal_glide = rng.random(number) < fraction_crossing
    crosses = normal_glide & (start * (start + sense * travel) < 0.0)
    return np.count_nonzero(crosses) * b_eff_cm / test_length


# Counting noise is a few parts in a thousand
relief_x, relief_y = counted_relief(0.5), counted_relief(0.5)
assert abs(relief_x / delta - 1.0) < 0.01
assert abs(relief_y / delta - 1.0) < 0.01
uneven_x, uneven_y = counted_relief(0.3), counted_relief(0.7)
assert abs((uneven_x + uneven_y) / (2.0 * delta) - 1.0) < 0.01
assert uneven_y > 2.0 * uneven_x


# Finite wafer: evenly spread threads glide straight and leave at the edge
def surviving_fraction(travel, radius):
    """Overlap of a disc with its copy displaced by the travel."""
    h = min(travel / (2.0 * radius), 1.0)
    return 2.0 / np.pi * (np.arccos(h) - h * np.sqrt(1.0 - h * h))


def mean_glide(limit, radius):
    """Mean travel when each thread stops at the limit or at the edge."""
    return quad(surviving_fraction, 0.0, limit, args=(radius,))[0]


small_radius, large_radius = 5.0, 10.0       # cm: 100 mm and 200 mm wafers
cap_small = 8.0 * small_radius / (3.0 * np.pi)
cap_large = 8.0 * large_radius / (3.0 * np.pi)
assert cap_small < glide_cm < cap_large
min_density_small = line_density / cap_small
travel_limit = brentq(lambda s: mean_glide(s, large_radius) - glide_cm,
                      0.0, 2.0 * large_radius)
survivors = surviving_fraction(travel_limit, large_radius)

# Independent check by random starting points on the disc
points = rng.uniform(-large_radius, large_radius, (1500000, 2))
points = points[np.sum(points**2, axis=1) < large_radius**2]
to_edge = np.sqrt(large_radius**2 - points[:, 1]**2) - points[:, 0]
assert abs(np.mean(to_edge) / cap_large - 1.0) < 0.005
sampled_glide = np.mean(np.minimum(to_edge, travel_limit))
assert abs(sampled_glide / glide_cm - 1.0) < 0.005
assert abs(np.mean(to_edge > travel_limit) - survivors) < 0.003

# Other neglected effects, with rough round parameters
glide_time_s = 1800.0
speed_um_s = glide_cm * 1.0e4 / glide_time_s
barrier_ev, hot_k, cool_k = 2.2, 1100.0, 1000.0
k_ev = constants.physical_constants["Boltzmann constant in eV/K"][0]
slowdown = np.exp(barrier_ev / k_ev * (1.0 / cool_k - 1.0 / hot_k))
cool_relief = rho * b_eff_cm * (glide_cm / slowdown) / 2.0
blocked = 0.2
glide_blocked = line_density / (rho * (1.0 - blocked))
tilt_deg = np.degrees(vertical_nm / spacing_nm)
shear_max = screw_nm / spacing_nm
lattice_shift = glide_cm - 2.0 * delta / (rho * b_eff_cm * (1.0 + delta))

print(f"Thread density: {rho:.1e} cm^-2")
print(f"Effective Burgers component: {b_eff_nm:.3f} nm")
print(f"Relieved strain in each direction: {100*delta:.2f} percent")
print(f"Silicon lattice parameter: {a_nm:.4f} nm")
print(f"Edge component from geometry: {edge_nm:.4f} nm")
print(f"Screw component from geometry: {screw_nm:.4f} nm")
print(f"Vertical component from geometry: {vertical_nm:.4f} nm")
print(f"Angle of Burgers vector to line: {angle_deg:.1f} degrees")
print(f"Misfit line spacing in each array: {spacing_nm:.2f} nm")
print(f"Misfit line length per area: {line_density:.4e} cm/cm^2")
print(f"MEAN GLIDE PER THREAD: {glide_cm:.3f} cm")
print(f"Same result in mm: {10*glide_cm:.2f} mm")
print(f"Glide if only one direction relaxes: {glide_cm/2:.3f} cm")
print(f"Strain jump from summed stress fields: {100*jump:.5f} percent")
print(f"Counted relief along x: {100*relief_x:.4f} percent")
print(f"Counted relief along y: {100*relief_y:.4f} percent")
print(f"Uneven 30:70 split, relief along x: {100*uneven_x:.4f} percent")
print(f"Uneven 30:70 split, relief along y: {100*uneven_y:.4f} percent")
print(f"Uneven split, sum of reliefs: {100*(uneven_x+uneven_y):.4f} percent")
print(f"Radius of small wafer: {small_radius:.1f} cm")
print(f"Mean straight glide to the edge, small wafer: {cap_small:.3f} cm")
print(f"Thread density needed if all glide straight to the edge, small wafer: {min_density_small:.3e} cm^-2")
print(f"Radius of large wafer: {large_radius:.1f} cm")
print(f"Mean straight glide to the edge, large wafer: {cap_large:.3f} cm")
print(f"Travel of surviving threads, large wafer: {travel_limit:.3f} cm")
print(f"Fraction of threads surviving, large wafer: {survivors:.3f}")
print(f"Surviving density, large wafer: {rho*survivors:.2e} cm^-2")
print(f"Sampled mean glide, large wafer: {sampled_glide:.3f} cm")
print(f"Chosen glide time: {glide_time_s:.0f} s")
print(f"Mean glide speed needed: {speed_um_s:.1f} um/s")
print(f"Rough glide barrier: {barrier_ev:.1f} eV")
print(f"Hot and cool temperatures: {hot_k:.0f} K, {cool_k:.0f} K")
print(f"Slowdown factor on cooling: {slowdown:.1f}")
print(f"Relief in same time when cool: {100*cool_relief:.3f} percent")
print(f"Chosen immobile fraction: {blocked:.2f}")
print(f"Glide of the mobile threads then: {glide_blocked:.2f} cm")
print(f"Tilt if all vertical parts add: {tilt_deg:.3f} degrees")
print(f"Shear strain if all screw parts add: {100*shear_max:.2f} percent")
print(f"Glide change from film lattice in b_eff: {lattice_shift:.3f} cm")
print("finished without a failed check")
```

It prints:

```
Thread density: 1.0e+05 cm^-2
Effective Burgers component: 0.192 nm
Relieved strain in each direction: 0.50 percent
Silicon lattice parameter: 0.5431 nm
Edge component from geometry: 0.1920 nm
Screw component from geometry: 0.1920 nm
Vertical component from geometry: 0.2716 nm
Angle of Burgers vector to line: 60.0 degrees
Misfit line spacing in each array: 38.40 nm
Misfit line length per area: 5.2083e+05 cm/cm^2
MEAN GLIDE PER THREAD: 5.208 cm
Same result in mm: 52.08 mm
Glide if only one direction relaxes: 2.604 cm
Strain jump from summed stress fields: 0.49999 percent
Counted relief along x: 0.5009 percent
Counted relief along y: 0.4992 percent
Uneven 30:70 split, relief along x: 0.2982 percent
Uneven 30:70 split, relief along y: 0.6995 percent
Uneven split, sum of reliefs: 0.9976 percent
Radius of small wafer: 5.0 cm
Mean straight glide to the edge, small wafer: 4.244 cm
Thread density needed if all glide straight to the edge, small wafer: 1.227e+05 cm^-2
Radius of large wafer: 10.0 cm
Mean straight glide to the edge, large wafer: 8.488 cm
Travel of surviving threads, large wafer: 6.570 cm
Fraction of threads surviving, large wafer: 0.589
Surviving density, large wafer: 5.89e+04 cm^-2
Sampled mean glide, large wafer: 5.212 cm
Chosen glide time: 1800 s
Mean glide speed needed: 28.9 um/s
Rough glide barrier: 2.2 eV
Hot and cool temperatures: 1100 K, 1000 K
Slowdown factor on cooling: 10.2
Relief in same time when cool: 0.049 percent
Chosen immobile fraction: 0.20
Glide of the mobile threads then: 6.51 cm
Tilt if all vertical parts add: 0.405 degrees
Shear strain if all screw parts add: 0.50 percent
Glide change from film lattice in b_eff: 0.026 cm
finished without a failed check
```
